# Oxidation, Phenol Acidity and Proton Release after EUV Ionization: a program that tests the result

```python
"""
Result under test: oxidation of a phenol ArOH lowers its pKa by
    (E_N - E_A) / s,   s = ln(10) R T / F,
where E_N is the standard potential of ArOH(+.)/ArOH and E_A that of
ArO(.)/ArO(-), both in the same medium and on the same reference.
Also tested: the error made with vertical energies, Born transfer energies,
and the yield of proton release in competition with charge recombination.
Energies are in eV per particle, potentials in V, rates in 1/ns.
State order everywhere: ArO(-), ArOH, ArO(.), ArOH(+.).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

LN10 = np.log(10.0)
KB_EV = const.k / const.e
temperature = 298.15
kT = KB_EV * temperature
pk_slope = LN10 * const.R * temperature / const.physical_constants[
    "Faraday constant"][0]


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---------- populations of the four states at given pH and potential ----------
PROTONS = np.array([0, 1, 0, 1])
HOLES = np.array([0, 0, 1, 1])


def log_weights(free_energy, ph, potential):
    return (-np.asarray(free_energy) / kT - PROTONS * LN10 * ph
            + HOLES * potential / kT)


def titrated_pka(free_energy, potential):
    """pH at which half of the molecules have lost the proton."""
    def imbalance(ph):
        w = log_weights(free_energy, ph, potential)
        return np.logaddexp(w[0], w[2]) - np.logaddexp(w[1], w[3])
    return brentq(imbalance, -60, 60, xtol=1e-12)


def redox_midpoint(free_energy, ph):
    """Potential at which half of the molecules are oxidized."""
    def imbalance(potential):
        w = log_weights(free_energy, ph, potential)
        return np.logaddexp(w[2], w[3]) - np.logaddexp(w[0], w[1])
    return brentq(imbalance, -5, 5, xtol=1e-13)


# Free energies by integration over surfaces of one coordinate that are
# nearly harmonic at kT (the quartic terms hardly change the pKa)
q = np.linspace(-8, 8, 40001)
dq = q[1] - q[0]


def free_energy_of(surface):
    low = surface.min()
    return low - kT * np.log(np.sum(np.exp(-(surface - low) / kT)) * dq)


surface_data = [(0.00, 1.3, 0.0, 0.10), (-0.62, 2.1, 0.4, 0.30),
                (0.83, 1.7, 1.1, 0.20), (0.95, 2.8, 1.6, 0.05)]
G_test = [free_energy_of(e0 + 0.5 * k * (q - q0)**2 + c * (q - q0)**4)
          for e0, k, q0, c in surface_data]
test_pka_red = titrated_pka(G_test, -5.0)
test_pka_ox = titrated_pka(G_test, 5.0)
test_E_N = redox_midpoint(G_test, -40.0)
test_E_A = redox_midpoint(G_test, 40.0)
test_prediction = test_pka_red - (test_E_N - test_E_A) / pk_slope
assert abs(test_pka_ox - test_prediction) < 1e-7

# ---------- worked example: round values, rough regime of phenol in water -----
pka_red, E_N, E_A = 10.0, 1.50, 0.80
gap = E_N - E_A
pka_drop = gap / pk_slope
pka_ox = pka_red - pka_drop
G_example = [0.0, -pka_red * pk_slope, E_A, E_N - pka_red * pk_slope]
assert abs(titrated_pka(G_example, 5.0) - pka_ox) < 1e-7


def midpoint_formula(ph):
    return E_A + pk_slope * np.log10((1 + 10**(pka_red - ph))
                                     / (1 + 10**(pka_ox - ph)))


for ph in (-5.0, -1.0, 4.0, 9.5, 14.0):
    assert abs(redox_midpoint(G_example, ph) - midpoint_formula(ph)) < 1e-9
mid_slope = (redox_midpoint(G_example, 5.0)
             - redox_midpoint(G_example, 3.0)) / 2
assert abs(mid_slope + pk_slope) < 1e-5   # finite distance from both pKa values

# ---------- vertical energies instead of relaxed potentials -------------------
lambda_N, lambda_A, stiffness = 1.0, 1.2, 2.0


def vertical_gap(relaxed_gap, reorganization):
    shift = np.sqrt(2 * reorganization / stiffness)
    reduced = 0.5 * stiffness * q**2
    oxidized = relaxed_gap + 0.5 * stiffness * (q - shift)**2
    weight = np.exp(-reduced / kT)
    mean_gap = np.sum(weight * (oxidized - reduced)) / np.sum(weight)
    true_gap = free_energy_of(oxidized) - free_energy_of(reduced)
    assert abs(true_gap - relaxed_gap) < 1e-9
    assert abs(mean_gap - true_gap - reorganization) < 1e-9
    return mean_gap


vertical_difference = vertical_gap(E_N, lambda_N) - vertical_gap(E_A, lambda_A)
pka_ox_vertical = pka_red - vertical_difference / pk_slope

# ---------- transfer from water to a low-permittivity film --------------------
eps_water, eps_film = 78.0, 4.0
radius_phenol, radius_carrier = 0.35, 0.30     # nm; carrier is BH(+)


def born_transfer(radius_nm):
    return (const.e / (8 * np.pi * const.epsilon_0 * radius_nm * 1e-9)
            * (1 / eps_film - 1 / eps_water))


def field_energy(radius_nm, eps):
    def shell(r_nm):
        r = r_nm * 1e-9
        field = const.e / (4 * np.pi * const.epsilon_0 * eps * r**2)
        return (0.5 * const.epsilon_0 * eps * field**2
                * 4 * np.pi * r**2 * 1e-9 / const.e)
    return quad(shell, radius_nm, np.inf, epsabs=1e-11, epsrel=1e-10)[0]


transfer_phenol = born_transfer(radius_phenol)
transfer_carrier = born_transfer(radius_carrier)
field_phenol, field_carrier = [
    field_energy(r, eps_film) - field_energy(r, eps_water)
    for r in (radius_phenol, radius_carrier)]
assert abs(field_phenol - transfer_phenol) < 1e-8
assert abs(field_carrier - transfer_carrier) < 1e-8
gap_film = (E_N + transfer_phenol) - (E_A - transfer_phenol)
pka_red_film = pka_red + (transfer_carrier + transfer_phenol) / pk_slope
pka_ox_film = pka_red_film - gap_film / pk_slope
pka_ox_direct = pka_ox + (field_carrier - field_phenol) / pk_slope
assert abs(pka_ox_film - pka_ox_direct) < 1e-6
assert abs(pka_ox_film - pka_ox) < 0.2 * abs(pka_red_film - pka_red)

# ---------- proton transfer in competition with recombination -----------------
k_downhill, k_separate, k_recombine = 1000.0, 10.0, 1.0


def pair_rates(log_k):
    equilibrium = 10.0**log_k
    return (k_downhill * min(1.0, equilibrium),
            k_downhill * min(1.0, 1.0 / equilibrium))


def evolve(log_k, k_s, k_r, time_ns):
    """Populations: hole, transferred pair, separated proton, recombined."""
    kf, kb = pair_rates(log_k)
    rate = np.array([[-kf - k_r, kb, 0, 0],
                     [kf, -kb - k_s - k_r, 0, 0],
                     [0, k_s, 0, 0],
                     [k_r, k_r, 0, 0]])
    return expm(rate * time_ns)[:, 0]


def release_yield(log_k, k_r=k_recombine):
    kf, kb = pair_rates(log_k)
    result = kf * k_separate / (
        (kf + k_r) * (kb + k_separate + k_r) - kf * kb)
    assert abs(evolve(log_k, k_separate, k_r, 100.0)[2] - result) < 1e-7
    return result


def pair_fraction(log_k):
    return 1.0 / (1.0 + 10.0**(-log_k))


acceptor_pkas = (0.0, -3.0, -6.0)
yields = [release_yield(pka_bh - pka_ox) for pka_bh in acceptor_pkas]
for pka_bh in acceptor_pkas:
    log_k = pka_bh - pka_ox
    assert abs(evolve(log_k, 0, 0, 1.0)[1] - pair_fraction(log_k)) < 1e-8
fraction_neutral = pair_fraction(0.0 - pka_red)
fraction_oxidized = pair_fraction(0.0 - pka_ox)
assert fraction_neutral < 1e-9 and fraction_oxidized > 0.9
assert yields[0] > yields[1] > yields[2]
fast_recombination = 100.0
yield_fast = release_yield(-pka_ox, fast_recombination)
yield_film = release_yield(-pka_ox_film)
assert yield_fast < 0.2 * yields[0]

# ---------- EUV exposure at the film surface ----------------------------------
wavelength_nm, dose_mj_cm2, absorption_per_um = 13.5, 30.0, 5.0
holes_per_photon, generator_density = 3.0, 0.20
photon_ev = const.h * const.c / (wavelength_nm * 1e-9) / const.e
dose_ev_nm2 = dose_mj_cm2 * 1e-3 / const.e / 1e14
photon_density = dose_ev_nm2 * absorption_per_um * 1e-3 / photon_ev
hole_density = photon_density * holes_per_photon
proton_density = hole_density * yields[0]
acid_ceiling = min(proton_density, generator_density)

# ---------- sizes of other neglected effects ----------------------------------
coulomb_ev_nm = const.e / (4 * np.pi * const.epsilon_0 * eps_film) * 1e9
onsager_nm = coulomb_ev_nm / kT
near_nm, far_nm = 2.0, 2.5
coulomb_pk = coulomb_ev_nm * (1 / near_nm - 1 / far_nm) / pk_slope
bake_temperature, gap_coefficient = 383.0, 0.5e-3
bake_slope = LN10 * KB_EV * bake_temperature
bake_drop = gap / bake_slope
bake_extra = gap_coefficient * (bake_temperature - temperature) / bake_slope
potential_error, hole_excess = 0.10, 1.0

show("Temperature", temperature, "K", ".2f")
show("ln(10)RT/F", pk_slope, "V per pK unit", ".5f")
show("Surface test: titrated oxidized pKa", test_pka_ox, "", ".6f")
show("Surface test: pKa from potentials", test_prediction, "", ".6f")
show("Input pKa of neutral phenol", pka_red, "", ".1f")
show("Input E_N", E_N, "V", ".2f")
show("Input E_A", E_A, "V", ".2f")
show("Potential gap E_N - E_A", gap, "V", ".2f")
show("Same gap as free energy", gap * const.e * const.N_A / 1000,
     "kJ/mol", ".1f")
show("pKa drop on oxidation", pka_drop, "", ".2f")
show("pKa of oxidized phenol", pka_ox, "", ".2f")
show("Acid constant multiplied by", 10**pka_drop, "", ".2e")
show("Midpoint slope between pKa values", mid_slope, "V per pH", ".5f")
print(f"Reorganization energies N, A: {lambda_N:.1f}, {lambda_A:.1f} eV")
show("Vertical-energy difference", vertical_difference, "eV", ".2f")
show("Wrong oxidized pKa from vertical energies", pka_ox_vertical, "", ".2f")
print(f"Permittivity water, film: {eps_water:.0f}, {eps_film:.0f}")
print(f"Radius phenol ions, BH+: {radius_phenol:.2f}, {radius_carrier:.2f} nm")
show("Born transfer energy, each phenol ion", transfer_phenol, "eV")
show("Born transfer energy, BH+", transfer_carrier, "eV")
show("Potential gap in film", gap_film, "V")
show("Neutral pKa in film", pka_red_film, "", ".2f")
show("Oxidized pKa in film", pka_ox_film, "", ".2f")
show("Transferred pair fraction, neutral, BH+ pKa 0", fraction_neutral,
     "", ".2e")
show("Transferred pair fraction, oxidized, BH+ pKa 0", fraction_oxidized)
show("Driving free energy, oxidized, BH+ pKa 0", pka_ox * pk_slope, "eV")
print(f"Rates downhill, separation, recombination: {k_downhill:.0f}, "
      f"{k_separate:.0f}, {k_recombine:.0f} 1/ns")
for pka_bh, value in zip(acceptor_pkas, yields):
    show(f"Proton yield, BH+ pKa {pka_bh:.0f}", value, "per hole", ".3g")
show("Fast recombination rate", fast_recombination, "1/ns", ".0f")
show("Proton yield, fast recombination, BH+ pKa 0", yield_fast, "per hole")
show("Proton yield with film shift, BH+ pKa 0", yield_film, "per hole")
show("EUV wavelength", wavelength_nm, "nm", ".1f")
show("Photon energy", photon_ev, "eV", ".1f")
show("Dose", dose_mj_cm2, "mJ/cm2", ".0f")
show("Absorption coefficient", absorption_per_um, "1/um", ".0f")
show("Absorbed photons at surface", photon_density, "1/nm3")
show("Holes per absorbed photon", holes_per_photon, "", ".0f")
show("Hole density", hole_density, "1/nm3")
show("Released proton density", proton_density, "1/nm3")
show("Acid-generator density", generator_density, "1/nm3", ".2f")
show("Acid density ceiling", acid_ceiling, "1/nm3", ".2f")
show("pKa change for 0.10 V potential error", potential_error / pk_slope,
     "", ".2f")
show("Onsager radius in film", onsager_nm, "nm", ".1f")
show("pK cost, moving charge from 2.0 to 2.5 nm", coulomb_pk, "", ".2f")
show("Bake temperature", bake_temperature, "K", ".0f")
show("pKa drop at bake temperature, fixed gap", bake_drop, "", ".2f")
show("Extra drop for gap coefficient 0.5 mV/K", bake_extra, "", ".2f")
show("pK equivalent of 1 eV hole excess", hole_excess / pk_slope, "", ".1f")
print("done: every assertion held")
```

Running it gives:

```
Temperature: 298.15 K
ln(10)RT/F: 0.05916 V per pK unit
Surface test: titrated oxidized pKa: -2.134733
Surface test: pKa from potentials: -2.134733
Input pKa of neutral phenol: 10.0
Input E_N: 1.50 V
Input E_A: 0.80 V
Potential gap E_N - E_A: 0.70 V
Same gap as free energy: 67.5 kJ/mol
pKa drop on oxidation: 11.83
pKa of oxidized phenol: -1.83
Acid constant multiplied by: 6.80e+11
Midpoint slope between pKa values: -0.05916 V per pH
Reorganization energies N, A: 1.0, 1.2 eV
Vertical-energy difference: 0.50 eV
Wrong oxidized pKa from vertical energies: 1.55
Permittivity water, film: 78, 4
Radius phenol ions, BH+: 0.35, 0.30 nm
Born transfer energy, each phenol ion: 0.488 eV
Born transfer energy, BH+: 0.569 eV
Potential gap in film: 1.676 V
Neutral pKa in film: 27.87
Oxidized pKa in film: -0.46
Transferred pair fraction, neutral, BH+ pKa 0: 1.00e-10
Transferred pair fraction, oxidized, BH+ pKa 0: 0.986
Driving free energy, oxidized, BH+ pKa 0: -0.108 eV
Rates downhill, separation, recombination: 1000, 10, 1 1/ns
Proton yield, BH+ pKa 0: 0.907 per hole
Proton yield, BH+ pKa -3: 0.387 per hole
Proton yield, BH+ pKa -6: 0.000672 per hole
Fast recombination rate: 100 1/ns
Proton yield, fast recombination, BH+ pKa 0: 0.082 per hole
Proton yield with film shift, BH+ pKa 0: 0.880 per hole
EUV wavelength: 13.5 nm
Photon energy: 91.8 eV
Dose: 30 mJ/cm2
Absorption coefficient: 5 1/um
Absorbed photons at surface: 0.102 1/nm3
Holes per absorbed photon: 3
Hole density: 0.306 1/nm3
Released proton density: 0.277 1/nm3
Acid-generator density: 0.20 1/nm3
Acid density ceiling: 0.20 1/nm3
pKa change for 0.10 V potential error: 1.69
Onsager radius in film: 14.0 nm
pK cost, moving charge from 2.0 to 2.5 nm: 0.61
Bake temperature: 383 K
pKa drop at bake temperature, fixed gap: 9.21
Extra drop for gap coefficient 0.5 mV/K: 0.56
pK equivalent of 1 eV hole excess: 16.9
done: every assertion held
```
